**1. At "length and overpressure": what is claimed.** Two identical wafers are joined on one side of a straight bond edge and separated by a gas-filled gap on the other. The edge advances into the open side at speed $U$. With $X$ the laboratory position and $t$ the time, $x=X-Ut$ is the distance ahead of the edge. The gap $h(x)$ is the full distance between the two faces. The overpressure $p(x)$ is the gas pressure minus the ambient pressure, which acts on the backs of the wafers. Primes denote derivatives with respect to position, and energies and fluxes are counted per unit length of edge.

The adhesion energy $W$ is the energy released when unit area of gap closes, both faces counted together. The bent zone reaches from the edge to the point $x=L$ where the gap equals $H$. The result to be derived is

$$L=c\left(\frac{DH^2}{W}\right)^{1/4},\qquad \bar p\equiv\frac1H\int_0^H p\,dh=\frac WH. \tag{1}$$

Here $D$ is the bending stiffness of the wafer pair. The pure number $c$ is fixed by the ratio of the slip length of the gas to $H$.

**2. At "a viscous front": the premises.** The result holds under the following conditions.

- **Plates.** Each wafer is a thin, isotropic, linearly elastic plate of thickness $d$, Young's modulus $E$ and Poisson ratio $\nu$, flat when unloaded. It bends cylindrically, with small slopes and $d\ll L$. In-plane forces, weight and inertia are omitted.
- **Gas.** The gas is Newtonian with constant viscosity $\eta$ and flows in the lubrication regime. Its pressure and density are uniform across the gap, its inertia is omitted, and the viscous stress is that of shear across the gap.
- **Walls.** The faces are impermeable and have no tangential motion. The gas obeys the Navier slip condition with a constant slip length $b$.
- **Edge.** Gap and slope vanish at the edge, and no gas passes into the bonded region. The surface forces have zero range and enter through a constant $W$. The edge itself dissipates no energy.
- **Outer end.** The gas is at ambient pressure wherever the gap exceeds $H$, and the plates carry no load there. The gap scale $H$ is a datum of the problem.
- **Steady motion.** The profile travels without change of shape, with $h>0$ for $0<x\le L$.

The unknowns are the functions $h(x)$ and $p(x)$ and the two numbers $L$ and $U$.

**3. At "the stiffness $D$": one wafer or two.** A plate with deflection $w(x)$ has the strain $-\zeta w''$ at distance $\zeta$ from its mid-plane. In cylindrical bending it has no strain parallel to the bond edge, so the stress is $E/(1-\nu^2)$ times this strain. The elastic energy per unit area is

$$\int_{-d/2}^{d/2}\frac{E\,\zeta^2\,(w'')^2}{2(1-\nu^2)}\,d\zeta=\frac{D_1}{2}(w'')^2,\qquad D_1=\frac{Ed^3}{12(1-\nu^2)}.$$

By symmetry the two wafers deflect by $+h/2$ and $-h/2$. Together they store $2\cdot\tfrac12D_1(h''/2)^2=\tfrac12D(h'')^2$ per unit area, with

$$D=\frac{D_1}{2}=\frac{Ed^3}{24(1-\nu^2)}. \tag{2}$$

The stiffness that belongs to the full gap is thus half that of one wafer. When the gap changes by $\delta h$, each face moves by $\delta h/2$, and the overpressure does the work $p\,\delta h$ per unit area on the pair.

**4. At "adhesion bends the wafers": where $W$ enters.** Let the edge lie at $x=a$, with $a=0$ in the actual state. Up to a constant, the bending and surface energies add to

$$\mathcal E=\int_a^L\frac D2(h'')^2\,dx-Wa.$$

Since the plates have no inertia and the edge dissipates nothing, the principle of virtual work applies: $\delta\mathcal E=\int p\,\delta h\,dx$ for every small change $\delta h$ of the profile and $\delta a$ of the edge position. Write $\kappa_0=h''(0)$ for the curvature of the gap at the edge. Two integrations by parts give

$$\delta\mathcal E=\int_0^L Dh''''\,\delta h\,dx+D\Big[h''\,\delta h'-h'''\,\delta h\Big]_0^L-\frac D2\kappa_0^2\,\delta a-W\delta a. \tag{3}$$

The third term comes from moving the lower limit of the integral. In the interior $\delta h$ is arbitrary. At $x=L$ both $\delta h$ and $\delta h'$ are arbitrary, because the unloaded plates beyond transmit neither force nor moment. Hence

$$Dh''''=p,\qquad h''(L)=h'''(L)=0. \tag{4}$$

The conditions $h=h'=0$ travel with the edge. Close to the edge the variation is therefore a shift, $\delta h\simeq-h'\,\delta a$, and $\delta h'\to-\kappa_0\,\delta a$. The lower limit of the bracket in (3) contributes $D\kappa_0^2\,\delta a$, provided that $h'h'''\to0$ as $x\to0$; comment 6 verifies this limit. The terms in $\delta a$ then sum to $(\tfrac12D\kappa_0^2-W)\,\delta a$, which must vanish:

$$\frac D2\kappa_0^2=W,\qquad \kappa_0=\sqrt{\frac{2W}{D}}. \tag{5}$$

The positive root is taken because the gap opens ahead of the edge. Adhesion thus enters as a boundary condition that fixes the curvature at the edge.

**5. At "the gas is squeezed out": the flow law.** Let $z$ run across the gap from $0$ to $h$, and let $u(z)$ be the gas velocity along $X$ in the laboratory frame. The lubrication equation is $\eta\,\partial_z^2u=p'$. The slip conditions are $u=b\,\partial_zu$ at $z=0$ and $u=-b\,\partial_zu$ at $z=h$. The solution and its volume flux $q$ are

$$u=-\frac{p'}{2\eta}\big[z(h-z)+bh\big],\qquad q=\int_0^hu\,dz=-\frac{h^2(h+6b)}{12\eta}\,p'. \tag{6}$$

With $\rho$ the gas density, conservation of mass reads $\partial_t(\rho h)+\partial_X(\rho q)=0$. For a travelling profile $\partial_t=-U\,d/dx$, so $\rho\,(q-Uh)$ is independent of $x$. This quantity is the mass flux through a section that moves with the edge. It is zero, because no gas passes the edge. Therefore $q=Uh$: the mean gas velocity in every section of the zone equals the speed of the front.

The density has cancelled, so the step holds for a compressible gas as long as $\eta$ and $b$ are constant. Inserting $q=Uh$ in (6) gives

$$p'=-\frac{12\eta U}{h\,(h+6b)},\qquad p(L)=0. \tag{7}$$

**6. At "slip length": why a second length is needed.** By (5), $h\simeq\kappa_0x^2/2$ near the edge. Suppose that $b=0$ and $U\ne0$. Then (7) gives $p'\simeq-48\eta U/(\kappa_0^2x^4)$. Three integrations, with $p=Dh''''$, give $Dh''\simeq8\eta U/(\kappa_0^2x)$, which diverges and contradicts the finite curvature (5). If instead $U=0$, then $p=0$, and (4) gives $h''=0$ throughout, which again contradicts (5). The premises therefore admit no front without slip, and $b>0$ is taken from here on.

With slip, $h(h+6b)\simeq3b\kappa_0x^2$ near the edge. Equation (7) becomes $p'\simeq-4\eta U/(b\kappa_0x^2)$, and two integrations give

$$p\simeq\frac{4\eta U}{b\kappa_0\,x},\qquad Dh'''\simeq\frac{4\eta U}{b\kappa_0}\,\ln\frac xL\qquad(x\to0). \tag{8}$$

The logarithm is integrable, so $h''$ stays finite. The product $h'h'''$ vanishes like $x\ln x$, which is the limit used in comment 4. The product $ph$ vanishes like $x$, which is needed in comment 13.

**7. At "by scaling": the problem without units.** Differentiating (4) and using (7) gives one equation for the gap,

$$Dh^{(5)}=-\frac{12\eta U}{h\,(h+6b)}.$$

Put $\xi=x/L$ and $h=H\,g(\xi)$. Primes on $g$ refer to $\xi$. Each derivative brings a factor $1/L$, so

$$g^{(5)}=-\Lambda f,\qquad f=\frac1{g\,(g+\varepsilon)},\qquad \varepsilon=\frac{6b}{H},\qquad \Lambda=\frac{12\eta UL^5}{DH^3}. \tag{9}$$

The conditions at the edge, the definition of $L$, the free end in (4) and $p(L)=0$ become

$$g(0)=g'(0)=0,\qquad g(1)=1,\qquad g''(1)=g'''(1)=g''''(1)=0. \tag{10}$$

These are six conditions for the five integration constants and the number $\Lambda$. The one parameter left to be chosen in (9) and (10) is $\varepsilon$. The shape $g$, the number $\Lambda$ and the scaled edge curvature $k=g''(0)$ are therefore found without reference to $W$, $D$ or $\eta$. Condition (5) has not been used in this problem and remains available to fix $L$.

Comments 8 to 13 hold for each solution of (9) and (10). When parameters are varied at fixed $\varepsilon$, the same scaled solution is understood.

**8. At "the gap opens and the pressure falls": the signs.** Integrating (9) from $\xi$ to $1$ gives the scaled load,

$$g''''(\xi)=\Lambda\int_\xi^1f(s)\,ds.$$

This is a superposition of steps. The step labelled $s$ has height $\Lambda f(s)\,ds$ and covers $0<\xi<s$. A unit step of this kind, on a plate clamped at $\xi=0$ and free at $\xi=1$, produces the deflection

$$K(\xi,s)=\frac1{24}\begin{cases}\xi^2\,(6s^2-4s\xi+\xi^2),&\xi\le s,\\[2pt] s^3\,(4\xi-s),&\xi\ge s.\end{cases} \tag{11}$$

To verify this, note that $K$ and its slope vanish at $\xi=0$ and are continuous at $\xi=s$. The second derivative with respect to $\xi$ is $(s-\xi)^2/2$ for $\xi<s$ and zero beyond. The third derivative is then continuous and vanishes at the free end, and the fourth is the unit step. Adding the steps gives

$$g(\xi)=\Lambda\int_0^1K(\xi,s)\,f(s)\,ds. \tag{12}$$

The integral converges at $s=0$, where $f$ grows like $s^{-2}$ and $K$ vanishes like $s^3$.

Both $K$ and $f$ are positive, and $g(1)=1$, so $\Lambda>0$. By (9), $U>0$: the bonded region grows. The load $g''''$ is then positive and decreases to zero at the outer end. The curvature $g''$ is a positive sum of the decreasing functions just found, so it too is positive and decreasing. Since $g'(0)=0$, the gap increases steadily from $0$ to $H$, and $h$ can replace $x$ as a variable of integration.

**9. At "$L\sim(DH^2/W)^{1/4}$": the length.** In the scaled variables the edge curvature is $\kappa_0=kH/L^2$. Condition (5) then reads

$$W=\frac{k^2}{2}\,\frac{DH^2}{L^4}.$$

Solving for $L$ gives

$$L=c\,\ell,\qquad \ell=\left(\frac{DH^2}{W}\right)^{1/4},\qquad c=\left(\frac{k^2}{2}\right)^{1/4}. \tag{13}$$

This is the first half of (1). The fourth root arises because the curvature contains $L^{-2}$ and the bending energy contains the square of the curvature. The viscosity is absent from $\ell$ and from $c$. By (2), $L$ grows as $d^{3/4}$ at fixed $H$, $b$ and $W$. A change of $H$ at fixed $b$ acts in two ways, through the factor $H^{1/2}$ in $\ell$ and through $\varepsilon$ in $c$.

**10. At the sign "$\sim$": how large $c$ can be.** Differentiate (12) twice at $\xi=0$, and divide by (12) at $\xi=1$. The number $\Lambda$ cancels:

$$k=\frac{\displaystyle\int_0^1\tfrac12s^2\,f\,ds}{\displaystyle\int_0^1\tfrac1{24}s^3(4-s)\,f\,ds}. \tag{14}$$

The lower integrand is the upper one times $s(4-s)/12$. This factor rises from $0$ to $1/4$ on the interval, so $k>4$ and $c^4>8$.

The limiting value belongs to a single step at $s=1$, that is, to a uniform overpressure. Its profile is $K(\xi,1)/K(1,1)=\xi^2(6-4\xi+\xi^2)/3$, with $k=4$ and $L^4=8DH^2/W$. A pressure that falls along the zone thus needs a longer zone than a uniform one to open the same gap at the same $W$.

For an upper bound, enclose $g$ between two powers. Because $g$ is convex, with $g(0)=0$ and $g(1)=1$, it obeys $g\le\xi$. Taylor's formula with integral remainder gives

$$\frac{g(\xi)}{\xi^2}=\int_0^1(1-v)\,g''(\xi v)\,dv.$$

The right side decreases with $\xi$ because $g''$ does, and it equals $1$ at $\xi=1$. Hence $g\ge\xi^2$. The two inequalities imply

$$\frac1{s\,(1+\varepsilon)}\le f(s)\le\frac1{s^2\,(s^2+\varepsilon)}.$$

The numerator of (14) is then at most $\arctan(\varepsilon^{-1/2})/(2\sqrt\varepsilon)$, and the denominator is at least $13/[288(1+\varepsilon)]$. Together with the lower bound this gives

$$8^{1/4}<c\le\left(\frac{k_+^2}{2}\right)^{1/4},\qquad k_+=\frac{144\,(1+\varepsilon)}{13\sqrt\varepsilon}\,\arctan\frac1{\sqrt\varepsilon}. \tag{15}$$

For each $\varepsilon>0$, the ratio $L/\ell$ lies between two finite positive numbers that contain neither $W$, $D$ nor $\eta$.

**11. At "$p\sim W/H$": a sum rule.** Multiply the plate equation (4) by the slope $h'$. The product is a total derivative:

$$p\,h'=Dh'h''''=\frac{d}{dx}\left[D\,h'h'''-\frac D2(h'')^2\right].$$

At $x=L$ the bracket vanishes by (4). At the edge $h'h'''\to0$ by (8), and the bracket tends to $-\tfrac12D\kappa_0^2$, which is $-W$ by (5). Integration over the zone gives

$$\int_0^Lp\,h'\,dx=\int_0^Hp\,dh=W. \tag{16}$$

Division by $H$ gives $\bar p=W/H$, the second half of (1). The coefficient is $1$ for every $\varepsilon$.

To read (16), stay at a fixed laboratory position while the zone passes. The gap there closes from $H$ to $0$, and the plates do the work $\int_0^Hp\,dh$ per unit area on the gas. They are uncurved before the zone arrives and flat after it has passed, so they keep none of the adhesion energy. All of it is handed to the gas over a closing distance $H$.

The average in (1) is taken over the gap. An average of $p$ over the length of the zone does not exist, because the $1/x$ law in (8) makes $\int_0^Lp\,dx$ diverge logarithmically.

**12. At "independent of viscosity and stiffness": the local pressure.** The plate equation gives $p=(DH/L^4)\,g''''$. By (13), $DH/L^4=W/(c^4H)$. With the load from comment 8,

$$p(x)=\frac WH\,\Pi(\xi),\qquad \Pi(\xi)=\frac{\Lambda}{c^4}\int_\xi^1f(s)\,ds. \tag{17}$$

The function $\Pi$ is built from the scaled solution and contains $\varepsilon$ as its one parameter. At fixed $W$, $H$ and $b$, the overpressure at a given fraction of the zone is therefore independent of $\eta$ and $D$. The gap $Hg(\xi)$ at that fraction is likewise unchanged, so the whole curve of $p$ against $h$ is independent of both.

The function $\Pi$ falls from infinity at the edge to zero at the outer end, and it crosses the value $1$ once. The sum rule limits its growth toward the edge. Since $p$ decreases as the gap increases, the product $ph$ at any point is less than the integral of $p$ over all smaller gaps, which is at most $W$. Thus $p<W/h$ throughout the zone.

**13. At "viscous": where the viscosity has gone.** Solve the definition of $\Lambda$ in (9) for $U$ and insert (13):

$$U=\frac{\Lambda\,DH^3}{12\eta L^5}=\frac{\Lambda}{12c^5}\,\frac{W^{5/4}H^{1/2}}{\eta\,D^{1/4}}. \tag{18}$$

The two cancellations in (17) can now be followed through (7). Doubling $\eta$ halves $U$, and the product $\eta U$ that sets the pressure gradient stays the same. Multiplying $D$ by $16$ doubles $L$ and halves $U$. The gradient at a given gap is then halved, but it acts over twice the distance and builds up the same pressure.

The speed also satisfies an energy balance. Integrate (16) by parts. The boundary term $ph$ vanishes at the edge by (8) and at the outer end by (7), so $W=-\int_0^Lh\,p'\,dx$. Multiplying by $U$ and using $q=Uh$ and (7) gives

$$WU=\int_0^L(-p')\,q\,dx=12\eta U^2\int_0^L\frac{dx}{h+6b}. \tag{19}$$

For the velocity profile (6), direct integration shows that

$$-p'q=\eta\int_0^h(\partial_zu)^2\,dz+\frac{2\eta}{b}\,u(0)^2.$$

The first term is the power dissipated by shear per unit area, and the second is the power dissipated by slip at the two walls. Equation (19) therefore states that the front moves at the speed at which the gas dissipates the adhesion energy as fast as it is released.

**14. At "a numerical factor": computing $c$ and $\Lambda$.** Equation (12) can be solved by iteration. Substitute $s=v^2$, which crowds the sampling points toward the edge, and apply the midpoint rule in $v$ with $N$ intervals. The nodes and weights are

$$s_j=\left(\frac{2j-1}{2N}\right)^2,\qquad \omega_j=\frac{2j-1}{N^2},\qquad j=1,\dots,N.$$

Given a profile, evaluate $f_j=f(s_j)$ from (9). The condition $g(1)=1$ and equation (12) then give a new profile and its edge curvature:

$$\frac1\Lambda=\sum_jK(1,s_j)\,\omega_jf_j,\qquad g(\xi)=\Lambda\sum_jK(\xi,s_j)\,\omega_jf_j,\qquad k=\frac\Lambda2\sum_js_j^2\,\omega_jf_j. \tag{20}$$

The iteration starts from the uniform-pressure profile of comment 10. Seven passes are made with $N=8$, followed by four with $N=16$. The last value of $k$ gives $c$ through (13). The last profile, inserted in the integral (17), gives the local pressure.

**15. At the numbers: plasma-activated SiO₂.** Two wafers with plasma-activated SiO₂ faces bond with the given values $W$ = 0.2 J/m² and $H$ = 20 µm. The wafers are represented by model plates with an assumed thickness $d$ = 750 µm, an assumed modulus $E$ = 150 GPa and an assumed Poisson ratio $\nu$ = 0.25. The model gas has an assumed viscosity $\eta$ = 2.0 × 10⁻⁵ Pa s and an assumed slip length $b$ = 100 nm.

The mean overpressure follows from the two given values, with none of the assumed ones:

$\bar p=W/H$ = 10 kPa.

The remaining results rest on the assumed parameters and are those of the model. Equation (2) gives $D$ = 2.81 J, and (5) gives the edge curvature $\kappa_0$ = 0.377 m⁻¹. The length scale in (13) is $\ell$ = 8.66 mm. The slip parameter is $\varepsilon$ = 0.030, for which (15) places $c$ between 1.68 and 8.07.

The iteration (20) gives $k$ = 10.7, $\Lambda$ = 10.6 and $c$ = 2.76. The last pass changes $k$ by a relative amount of 4 × 10⁻⁵, and the step from $N=8$ to $N=16$ changes $c$ by 0.2 percent. The length of the bent zone is

$L=c\,\ell$ = 23.9 mm.

The front speed from (18) is $U$ = 13 cm/s. The two ratios that the plate premise takes to be small are $d/L$ = 0.031 and the largest slope of the gap, $h'(L)$ = 9.8 × 10⁻⁴. Equations (17) and (20) give the gap and the overpressure along the zone.

| $x/L$ | $h$ (µm) | $\Pi=pH/W$ | $p$ (kPa) |
|---|---|---|---|
| 1/16 | 0.30 | 10 | 100 |
| 1/8 | 1.0 | 3.1 | 31 |
| 1/4 | 3.1 | 0.86 | 8.6 |
| 1/2 | 8.4 | 0.21 | 2.1 |
| 3/4 | 14 | 0.063 | 0.63 |

The local overpressure passes through $W/H$ between $x=L/8$ and $x=L/2$, and its average over the gap is 10 kPa.